## Office hours: polarisation field, overlap and peak efficiency

### Problem 1. The field in the well

**Lecturer:** A periodic stack has wells (w) and barriers (b) with thicknesses $L_w, L_b$ and permittivities $\varepsilon_w, \varepsilon_b$. Along the growth axis $z$ the zero-field polarisations are $P_w, P_b$. There is no free charge, and the electrostatic potential repeats after each period. Find the well field $F_w$.

**Student:** Surely it is $(P_b-P_w)/\varepsilon_w$, since the polarisation step has to be cancelled in the well?

**Lecturer:** That leaves out the barrier field. Here is the solution. With $D=\varepsilon F+P$, the absence of free charge makes $D$ continuous, and the periodic potential gives a second condition:

$$\varepsilon_wF_w+P_w=\varepsilon_bF_b+P_b,\qquad F_wL_w+F_bL_b=0 .$$

The second gives $F_b=-F_wL_w/L_b$. Put into the first,

$$F_w=\frac{(P_b-P_w)\,L_b}{\varepsilon_wL_b+\varepsilon_bL_w}.$$

Your expression is the limit $L_b\to\infty$ at fixed $L_w$.

**Student:** And the sign?

**Lecturer:** Reversing $z$ reverses the sign of both polarisation components. We choose $z$ so that $P_b>P_w$, which makes $F_w>0$.

### Problem 2. States in the tilted well

**Lecturer:** Treat electron and hole as single-band particles with masses $m_e, m_h$ between hard walls at $z=0$ and $z=L_w$. Find their ground states in the uniform field $F_w$.

**Student:** Both feel the same field. Why should they separate?

**Lecturer:** Their charges are opposite. With $q>0$ the elementary charge, the electron has potential energy $qF_wz$. The hole has $qF_w(L_w-z)$, up to a constant. The electron is pushed towards $z=0$ and the hole towards $z=L_w$.

For the solution, set $x=z/L_w$ and, for each particle $i=e,h$,

$$\Lambda_i=\left(\frac{2qm_iF_wL_w^3}{\hbar^2}\right)^{1/3},\qquad E_i=\frac{qF_wL_w}{\Lambda_i}\,s_i .$$

The electron's Schrödinger equation becomes

$$-\frac{1}{\Lambda_e^2}\psi''+\Lambda_e x\,\psi=s_e\psi .$$

This is Airy's equation in the variable $\Lambda_ex-s_e$. The combination that vanishes at $x=0$ is

$$u(x;\Lambda,s)=\mathrm{Bi}(-s)\,\mathrm{Ai}(\Lambda x-s)-\mathrm{Ai}(-s)\,\mathrm{Bi}(\Lambda x-s),$$

and the wall at $x=1$ requires $u(1;\Lambda,s)=0$. The lowest root is the ground state. The hole state is the mirror image, $u(1-x;\Lambda_h,s_h)$.

**Student:** So what is the overlap?

**Lecturer:** We define it as an amplitude, with normalised real states:

$$I=\left|\int_0^1\psi_e\psi_h\,dx\right| .$$

At fixed masses it depends on field and width through the product $F_wL_w^3$. At zero field both states are the same sine, so $I=1$.

### Problem 3. Why the overlap collapses

**Lecturer:** Show that $I\to0$ when $F_wL_w^3\to\infty$.

**Student:** I object already. In Problem 1 a wider well has a weaker field. Could the overlap not recover?

**Lecturer:** At fixed $L_b$ and fixed polarisations, the product still grows:

$$\frac{d}{dL_w}\,\frac{L_w^3}{\varepsilon_wL_b+\varepsilon_bL_w}=\frac{L_w^2(3\varepsilon_wL_b+2\varepsilon_bL_w)}{(\varepsilon_wL_b+\varepsilon_bL_w)^2}>0 ,$$

and it grows without bound. Now the solution. Kinetic energy is not negative, so $s_e\ge\Lambda_e\langle x\rangle_e$. The probability of finding the electron in the right half is at most $2\langle x\rangle_e$, hence at most $2(s_e/\Lambda_e)$. By mirror symmetry, the hole is in the left half with probability at most $2(s_h/\Lambda_h)$. Split the overlap integral at $x=1/2$ and apply the Cauchy–Schwarz inequality to each half:

$$I\le\sqrt{2(s_e/\Lambda_e)}+\sqrt{2(s_h/\Lambda_h)}.$$

**Student:** That fails if $s$ grows with $\Lambda$.

**Lecturer:** It does not grow. At fixed field and mass, raising $\Lambda$ means moving the far wall outwards. The old trial functions stay allowed, so by the variational principle the lowest $s$ cannot rise. The bound therefore tends to zero, and $I$ with it.

### Problem 4. The peak efficiency

**Lecturer:** Let one emitting well hold equal electron and hole densities $n$. All injected current recombines there at the rate $R=An+Bn^2+Cn^3$ per volume, with $B$ radiative and coefficients independent of $n$. Find the peak internal quantum efficiency (IQE) $\eta$ and the current density at which it occurs.

**Student:** More carriers mean more light. Why is there a peak at all?

**Lecturer:** The solution shows it:

$$\eta=\frac{Bn^2}{R}=\frac{1}{1+(A/n+Cn)/B}.$$

The sum $A/n+Cn$ has its minimum $2\sqrt{AC}$ at $n_0=\sqrt{A/C}$. Thus

$$\eta_0=\frac{Q}{Q+2},\qquad Q=\frac{B}{\sqrt{AC}} .$$

The current density is $J=qL_wR$, so at the peak

$$J_0=qL_wA\left(2\sqrt{\frac AC}+\frac BC\right).$$

Since $J$ rises with $n$, the efficiency falls for $J>J_0$. We call $J_0$ the droop onset.

### Problem 5. Two scaling laws

**Lecturer:** Change the overlap by a factor $r$ at fixed $L_w$. Let $B$ and $C$ be proportional to $I^2$, with $I$ independent of $n$. Find the effect on $Q$ and $J_0$, first with $A$ fixed, then with $A$ also proportional to $I^2$.

**Student:** Radiation and Auger loss shrink together. I would expect the peak to stay put.

**Lecturer:** It would if $A$ shrank too. With $A$ fixed,

$$Q\to\frac{r^2B}{\sqrt{A\,r^2C}}=rQ,\qquad J_0\to qL_wA\left(\frac{2}{r}\sqrt{\frac AC}+\frac BC\right).$$

So $Q$ scales as $I$. For $r<1$ the peak drops, and the onset moves to higher current.

With all three coefficients multiplied by $r^2$, both $Q$ and $n_0$ are unchanged, while the rate at every density is multiplied by $r^2$:

$$\eta_0\to\eta_0,\qquad J_0\to r^2J_0 .$$

**Student:** Then a low onset current does not by itself show a low peak.

**Lecturer:** Right. In the second case the onset falls as $I^2$ at constant peak IQE.

### Problem 6. A blue well and a green model well

**Lecturer:** Apply the chain to a 3 nm c-plane In$_x$Ga$_{1-x}$N well with $x=$ 0.15 between GaN barriers. Compare it with wells of 2 and 4 nm, and with a green model well that has a larger polarisation step.

**Student:** Which inputs belong to the material?

**Lecturer:** The barrier's relative static permittivity parallel to $c$ is 10.4 at 300 K (compiled value, Ioffe Institute). The other parameters are assumed:

- barrier thickness 10 nm and relative well permittivity 11;
- $P_b-P_w=$ 0.02 C/m² for blue and 0.04 C/m² for green;
- masses 0.2 and 1.5 free-electron masses for electron and hole.

Problem 1 and Problem 2 then give the solution for the overlap:

| Well | $F_w$ (MV/cm) | $\Lambda_e$ | $\Lambda_h$ | $I$ |
|---|---:|---:|---:|---:|
| blue step, 2 nm | 1.73 | 1.94 | 3.79 | 0.939 |
| blue step, 3 nm | 1.60 | 2.83 | 5.54 | 0.697 |
| blue step, 4 nm | 1.49 | 3.69 | 7.21 | 0.408 |
| green step, 3 nm | 3.20 | 3.57 | 6.98 | 0.446 |

**Student:** The field falls from the first row to the third, yet so does the overlap.

**Lecturer:** Because $F_wL_w^3$ rises, as in Problem 3. At equal width, the green-to-blue overlap ratio is $r=$ 0.641.

For the 3 nm blue well, assume $A=$ 10⁷ s⁻¹, $B=$ 2 × 10⁻¹¹ cm³/s and $C=$ 10⁻³⁰ cm⁶/s. These give $Q=$ 6.32. The green model well differs from it in the overlap alone, and Problem 5 supplies the two cases:

| Case | Peak IQE | $J_0$ (A/cm²) |
|---|---:|---:|
| blue | 0.760 | 12.7 |
| green, $A$ fixed | 0.670 | 14.4 |
| green, $A\propto I^2$ | 0.760 | 5.20 |

**Student:** So a smaller overlap alone does not settle whether green has the lower peak?

**Lecturer:** In this model, no: the behaviour of $A$ decides. With $A$ fixed, $Q$ falls by the factor $r$ and the peak IQE drops. With $A$ scaling too, the peak IQE stays and the droop onset falls by $r^2=$ 0.411.